# Rational function optimization: the lowest augmented-Hessian eigenvalue and its quadratic vanishing: test program

```python
"""Rational function optimization (RFO): numerical tests and a BeH2 example.

Result under test: the model
    q(s) = (g.s + s.H.s/2) / (1 + s.S.s)
has the greatest lower bound lambda0/2, where lambda0 is the lowest eigenvalue
of the augmented Hessian A = [[H, g], [g, 0]] in the metric diag(S, 1).
It is reached at a finite step if a lowest eigenvector has a nonzero last
component; otherwise it is only approached as the step grows without limit.
For positive definite H and S = 1, lambda0 = -N + N*M + O(g^6), with
N = g.H^-1.g and M = g.H^-2.g, so the shift is quadratic in the gradient.
Symbols: g gradient, H Hessian, s step, S metric, h eigenvalues of H.
In the BeH2 part lengths are in bohr, energies in hartree, S = 1 bohr^-2.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from pyscf import gto, scf

scf.hf.MUTE_CHKFILE = True  # keep the SCF from writing checkpoint files


def augmented(g, H):
    n = len(g)
    A = np.zeros((n + 1, n + 1))
    A[:n, :n] = H
    A[:n, n] = A[n, :n] = g
    return A


def rfo(g, H):
    """Lowest augmented eigenvalue and the step, for unit metric."""
    values, vectors = np.linalg.eigh(augmented(g, H))
    return values[0], vectors[:-1, 0] / vectors[-1, 0]


def model(s, g, H, S):
    return (g @ s + 0.5 * s @ H @ s) / (1.0 + s @ S @ s)


def newton_measures(g, H):
    """N = g.H^-1.g and M = g.H^-2.g."""
    x = np.linalg.solve(H, g)
    return g @ x, x @ x


# ---- Taylor expansion of the model along a line s = t*u
t, a, b, c = sp.symbols("t a b c")
line_model = (a * t + b * t**2 / 2) / (1 + c * t**2)
series = sp.series(line_model, t, 0, 4).removeO()
assert sp.expand(series - (a * t + b * t**2 / 2 - a * c * t**3)) == 0

# ---- Direct minimization of the model against the eigenvalue, general metric
H3 = np.array([[0.6, 0.1, 0.0], [0.1, 0.3, 0.05], [0.0, 0.05, -0.1]])
g3 = np.array([0.10, -0.08, 0.05])
S3 = np.array([[1.5, 0.2, 0.0], [0.2, 1.0, 0.1], [0.0, 0.1, 0.7]])
metric = np.eye(4)
metric[:3, :3] = S3
lowest_general = eigh(augmented(g3, H3), metric, eigvals_only=True)[0]
direct = minimize(model, np.zeros(3), args=(g3, H3, S3), method="BFGS",
                  options={"gtol": 1e-7})
assert abs(direct.fun - lowest_general / 2) < 1e-8

# ---- Every root is a stationary point; its index is found by differences
unit = np.eye(3)
roots, vectors = np.linalg.eigh(augmented(g3, H3))
d = 1e-3
indices = []
for k in range(4):
    s = vectors[:3, k] / vectors[3, k]
    slope = np.array([(model(s + d * e, g3, H3, unit)
                       - model(s - d * e, g3, H3, unit)) / (2 * d)
                      for e in unit])
    assert np.max(np.abs(slope)) < 1e-5
    curvature = np.array([[
        (model(s + d * (e + f), g3, H3, unit)
         - model(s + d * (e - f), g3, H3, unit)
         - model(s - d * (e - f), g3, H3, unit)
         + model(s - d * (e + f), g3, H3, unit)) / (4 * d * d)
        for f in unit] for e in unit])
    expected = (H3 - roots[k] * unit) / (1 + s @ s)
    assert np.max(np.abs(curvature - expected)) < 1e-5
    indices.append(int(np.sum(np.linalg.eigvalsh(curvature) < 0)))
assert indices == [0, 1, 2, 3]

# ---- The secular equation gives the same lowest root
h3, U3 = np.linalg.eigh(H3)
p3 = U3.T @ g3
secular_root = brentq(lambda x: x - np.sum(p3**2 / (x - h3)),
                      h3[0] - 2.0, h3[0] - 1e-9, xtol=1e-14)
assert abs(secular_root - roots[0]) < 1e-11

# ---- Interlacing on random symmetric matrices
rng = np.random.default_rng(7)
trials = 200
for _ in range(trials):
    R = rng.normal(size=(6, 6))
    H = (R + R.T) / 2
    g = rng.normal(size=6)
    h = np.linalg.eigvalsh(H)
    lam = np.linalg.eigvalsh(augmented(g, H))
    assert np.all(lam[:-1] <= h + 1e-12) and np.all(h <= lam[1:] + 1e-12)
    assert lam[0] < 0

# ---- Exceptional case: no force along a strongly negative mode
H_hard, g_hard = np.diag([-1.0, 1.0]), np.array([0.0, 0.2])
w, v = np.linalg.eigh(augmented(g_hard, H_hard))
assert abs(w[0] + 1.0) < 1e-12 and abs(v[-1, 0]) < 1e-12
far = model(np.array([1e4, 0.0]), g_hard, H_hard, np.eye(2))
assert far > w[0] / 2 and abs(far - w[0] / 2) < 1e-7

print("GENERAL MODEL TESTS (dimensionless)")
print(f"model minimum, direct search: {direct.fun:.8f}")
print(f"half lowest eigenvalue:       {lowest_general / 2:.8f}")
print("negative curvatures at roots 0..3:", indices)
print("random interlacing trials passed:", trials)

# ---- Small gradients: the shift vanishes for h1 > 0 (quadratically) and
# h1 = 0 (linearly, with a force along mode 1), but tends to h1 for h1 < 0
print("TWO-MODE MODEL (dimensionless), h2=0.5, g=t*(0.6,0.8)")
print("h1, t, lambda0, RFO step along mode 1")
direction = np.array([0.6, 0.8])
shift = {}
for h1 in (0.1, 0.0, -0.1):
    for size in (1e-2, 1e-3):
        lam0, s = rfo(size * direction, np.diag([h1, 0.5]))
        shift[h1, size] = (lam0, s)
        print(f"{h1:5.1f} {size:7.0e} {lam0:14.6e} {s[0]:12.5f}")
power_pos = np.log10(shift[0.1, 1e-2][0] / shift[0.1, 1e-3][0])
power_flat = np.log10(shift[0.0, 1e-2][0] / shift[0.0, 1e-3][0])
assert abs(power_pos - 2) < 0.01 and abs(power_flat - 1) < 0.01
g = 1e-3 * direction
H = np.diag([0.1, 0.5])
N, M = newton_measures(g, H)
lam0, s = shift[0.1, 1e-3]
quartic_ratio = (lam0 + N) / (N * M)
assert abs(quartic_ratio - 1) < 1e-3
excess = s + np.linalg.solve(H, g)
cubic = N * np.linalg.solve(H, np.linalg.solve(H, g))
assert np.linalg.norm(excess - cubic) < 1e-3 * np.linalg.norm(cubic)
assert abs(shift[0.0, 1e-3][1][0] + 1) < 0.01
assert abs(shift[-0.1, 1e-3][0] + 0.1) < 1e-4
assert abs(shift[-0.1, 1e-3][1][0] * g[0] / 0.1 + 1) < 0.01
print(f"power of t, h1=0.1: {power_pos:.4f}; h1=0: {power_flat:.4f}")
print(f"(lambda0+N)/(N*M) at h1=0.1, t=1e-3: {quartic_ratio:.5f}")


# ---- BeH2, collinear, coordinates are the two bond lengths
def energy_gradient(r):
    mol = gto.M(atom=[["Be", (0, 0, 0)], ["H", (0, 0, r[0])],
                      ["H", (0, 0, -r[1])]],
                unit="Bohr", basis="6-31g", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
    energy = mf.kernel()
    assert mf.converged
    force_table = mf.nuc_grad_method().kernel()
    return energy, np.array([force_table[1, 2], -force_table[2, 2]])


def difference_hessian(r, step=0.01):
    columns = [(energy_gradient(r + step * e)[1]
                - energy_gradient(r - step * e)[1]) / (2 * step)
               for e in np.eye(2)]
    H = np.array(columns)
    return (H + H.T) / 2


def check_bounds(lam0, g, H):
    """Two-sided bound for positive definite H; slack is eigh rounding."""
    N, M = newton_measures(g, H)
    assert N / (1 + M) - 1e-15 <= -lam0 <= N + 1e-15
    return -lam0 / N


start = np.array([4.8, 2.6])
r = start.copy()
E, g = energy_gradient(r)
dr = np.array([0.005, 0.0])
slope = (energy_gradient(r + dr)[0] - energy_gradient(r - dr)[0]) / 0.01
assert abs(slope - g[0]) < 1e-5
H = difference_hessian(r)
h = np.linalg.eigvalsh(H)
lam = np.linalg.eigvalsh(augmented(g, H))
lam0, s = rfo(g, H)
newton = -np.linalg.solve(H, g)
assert lam[0] < h[0] < lam[1] < h[1] < lam[2]
assert h[0] < 0 and g @ newton > 0 and g @ s < 0
E_after = energy_gradient(r + s)[0]
assert E_after < E
print("BeH2 RHF/6-31G START, S = 1 bohr^-2")
print(f"r1, r2 (bohr): {r[0]:.2f} {r[1]:.2f}")
print(f"gradient (hartree/bohr): {g[0]:.6f} {g[1]:.6f}")
print(f"H11 H12 H22 (hartree/bohr^2): "
      f"{H[0, 0]:.6f} {H[0, 1]:.6f} {H[1, 1]:.6f}")
print(f"h1 h2 (hartree/bohr^2): {h[0]:.6f} {h[1]:.6f}")
print("augmented eigenvalues (hartree):", *[f"{x:.6f}" for x in lam])
print(f"Newton step (bohr): {newton[0]:.4f} {newton[1]:.4f}")
print(f"g.s for Newton step (hartree): {g @ newton:.6f}")
print(f"RFO step (bohr): {s[0]:.4f} {s[1]:.4f}")
print(f"model energy change (hartree): {lam0 / 2:.6f}")
print(f"actual energy change (hartree): {E_after - E:.6f}")

print("RFO WITH DIFFERENCE HESSIANS")
print("k, r1, r2 (bohr), |g| (hartree/bohr), h1 (hartree/bohr^2),")
print("   lambda0 (hartree), -lambda0/N (only if h1>0)")
last_ratio = None
for k in range(14):
    if k > 0:
        E, g = energy_gradient(r)
        if np.linalg.norm(g) < 1e-6:
            break
        H = difference_hessian(r)
    h = np.linalg.eigvalsh(H)
    lam0, s = rfo(g, H)
    text = "n/a"
    if h[0] > 0:
        last_ratio = check_bounds(lam0, g, H)
        text = f"{last_ratio:.6f}"
    print(f"{k:2d} {r[0]:.5f} {r[1]:.5f} {np.linalg.norm(g):.3e} "
          f"{h[0]:.5f} {lam0:.4e} {text}")
    r = r + s
assert np.linalg.norm(g) < 1e-6
assert last_ratio is not None and abs(last_ratio - 1) < 0.01
assert abs(r[0] - r[1]) < 1e-4
r_min = r.copy()
bohr_in_angstrom = physical_constants["Bohr radius"][0] * 1e10
print(f"final |g| (hartree/bohr): {np.linalg.norm(g):.1e}, steps: {k}")
print(f"bond length: {r_min.mean():.5f} bohr = "
      f"{r_min.mean() * bohr_in_angstrom:.5f} angstrom")
print(f"energy (hartree): {E:.8f}")

# ---- The same minimum with a BFGS matrix in place of the Hessian
r = np.array([3.0, 2.3])
B = 0.2 * np.eye(2)
print(f"RFO WITH BFGS, start r (bohr): {r[0]:.1f} {r[1]:.1f}, "
      f"B0 = {B[0, 0]:.1f} hartree/bohr^2")
print("k, |g| (hartree/bohr), lambda0 (hartree), -lambda0/N_B")
E, g = energy_gradient(r)
for k in range(25):
    if np.linalg.norm(g) < 1e-6:
        break
    assert np.linalg.eigvalsh(B)[0] > 0
    lam0, s = rfo(g, B)
    ratio = check_bounds(lam0, g, B)
    if k < 12:
        print(f"{k:2d} {np.linalg.norm(g):.3e} {lam0:.4e} {ratio:.6f}")
    r = r + s
    E, g_new = energy_gradient(r)
    y = g_new - g
    assert y @ s > 0
    Bs = B @ s
    B = B + np.outer(y, y) / (y @ s) - np.outer(Bs, Bs) / (s @ Bs)
    g = g_new
assert np.linalg.norm(g) < 1e-6
assert np.max(np.abs(r - r_min)) < 5e-5
print(f"BFGS final |g| (hartree/bohr): {np.linalg.norm(g):.1e}, "
      f"steps: {k}")
print("checks complete")
```

It prints:

```
GENERAL MODEL TESTS (dimensionless)
model minimum, direct search: -0.09670452
half lowest eigenvalue:       -0.09670452
negative curvatures at roots 0..3: [0, 1, 2, 3]
random interlacing trials passed: 200
TWO-MODE MODEL (dimensionless), h2=0.5, g=t*(0.6,0.8)
h1, t, lambda0, RFO step along mode 1
  0.1   1e-02  -4.861341e-04     -0.05971
  0.1   1e-03  -4.879812e-06     -0.00600
  0.0   1e-02  -6.063566e-03     -0.98952
  0.0   1e-03  -6.006396e-04     -0.99894
 -0.1   1e-02  -1.003591e-01    -16.70875
 -0.1   1e-03  -1.000036e-01   -166.67089
power of t, h1=0.1: 1.9984; h1=0: 1.0041
(lambda0+N)/(N*M) at h1=0.1, t=1e-3: 0.99992
BeH2 RHF/6-31G START, S = 1 bohr^-2
r1, r2 (bohr): 4.80 2.60
gradient (hartree/bohr): 0.058157 0.012972
H11 H12 H22 (hartree/bohr^2): -0.011071 0.000379 0.143559
h1 h2 (hartree/bohr^2): -0.011072 0.143560
augmented eigenvalues (hartree): -0.064300 0.051833 0.144955
Newton step (bohr): 5.2495 -0.1042
g.s for Newton step (hartree): 0.303945
RFO step (bohr): -1.0922 -0.0604
model energy change (hartree): -0.032150
actual energy change (hartree): -0.068990
RFO WITH DIFFERENCE HESSIANS
k, r1, r2 (bohr), |g| (hartree/bohr), h1 (hartree/bohr^2),
   lambda0 (hartree), -lambda0/N (only if h1>0)
 0 4.80000 2.60000 5.959e-02 -0.01107 -6.4300e-02 n/a
 1 3.70785 2.53958 6.486e-02 0.00351 -6.3068e-02 0.052794
 2 2.73491 2.52895 2.811e-02 0.10300 -7.1685e-03 0.934943
 3 2.47993 2.52244 7.249e-03 0.16466 -2.9008e-04 0.998399
 4 2.51995 2.52186 3.163e-04 0.16427 -6.0308e-07 0.999996
final |g| (hartree/bohr): 6.8e-07, steps: 5
bond length: 2.52185 bohr = 1.33451 angstrom
energy (hartree): -15.75937176
RFO WITH BFGS, start r (bohr): 3.0 2.3, B0 = 0.2 hartree/bohr^2
k, |g| (hartree/bohr), lambda0 (hartree), -lambda0/N_B
 0 6.797e-02 -2.0911e-02 0.905341
 1 3.257e-02 -9.0566e-03 0.921000
 2 7.644e-03 -2.7949e-04 0.998477
 3 3.032e-03 -4.9791e-05 0.999729
 4 4.397e-04 -1.1846e-06 0.999993
 5 7.278e-06 -3.1877e-10 1.000000
BFGS final |g| (hartree/bohr): 1.4e-08, steps: 6
checks complete
```
